Dear colleague,

Your (100) modulations in the Cu-Ni-Fe alloy raise one question: what does a composition wave cost when the lattice has to stay continuous through it? The derivation below eliminates the atomic displacements, takes the long-wave limit and ends with the diffuse short-range-order intensity.

1. Premises and conventions

(a) The crystal is an fcc lattice of N sites R, repeated periodically, with atomic volume Ω. A site holds either Cu or a solute. "Solute" stands for Ni and Fe in a fixed ratio, so one variable describes the composition. With p_R = 1 for solute and 0 for Cu, the mean of p_R is c, and δc_R = p_R − c.

(b) Displacements u_R are counted from the lattice that is stress-free at the mean composition. The energy is harmonic in u_R, with force constants D that do not depend on the occupation. The forces exerted by the solutes are linear in δc_R.

(c) The lattice parameter a is linear in c, with η = (1/a) da/dc.

(d) Statistics are classical, and composition fluctuations are small enough to be Gaussian. Chemical interactions have short range, so gradient terms vanish as k → 0.

(e) The cubic crystal is elastically stable: C₁₁ − C₁₂, C₄₄ and M = C₁₁ + 2C₁₂ are positive.

Fourier amplitudes are defined by δc_R = Σ_k c_k exp(ik·R), and likewise for u_R. Lattice functions transform as F(k) = Σ_R F(R) exp(−ik·R). A star denotes the complex conjugate. At fixed composition c₀ = 0.

2. Eliminating the displacements

The part of the energy that contains displacements is

E = ½ Σ u_R·D(R−R′)·u_R′ − Σ u_R·F(R−R′) δc_R′,

where F(R−R′) is the force on site R per unit δc at R′. In Fourier form

E = N Σ_k [½ u_k*·D(k)·u_k − Re(u_k*·F(k) c_k)].

For k ≠ 0 put u_k = D⁻¹F c_k + w_k. The terms linear in w_k cancel, leaving

E = N Σ_k [½ w_k*·D·w_k − ½ F*·D⁻¹·F |c_k|²].

The thermal integral over w_k does not contain c_k, because D does not depend on occupation. The second term is therefore the configurational energy at any temperature within the premises.

This term still includes the energy of each atom in its own displacement field. In real space the coefficient of that R = R′ term is −Q, with

Q = (1/N) Σ_{k≠0} F*·D⁻¹·F.

Since p_R² = p_R, we have Σ_R δc_R² = N c(1−c), whatever the arrangement. Removing the self-term thus shifts the energy by a constant. Writing the pair energy as (N/2) Σ_k V_si(k)|c_k|² gives, for k ≠ 0,

V_si(k) = −F*(k)·D⁻¹(k)·F(k) + Q.

3. The limit k → 0

A rigid translation costs nothing, so Σ_R F(R) = 0. Inversion symmetry gives F(−R) = −F(R), which removes the term of second order in k. Cubic symmetry makes Σ_R F_i(R) R_j = P δ_ij. Expanding the exponential therefore gives

F(k) → −iP k.

Matching the energy of a long displacement wave to continuum elasticity gives D(k) → Ω k² A(n), with n = k/|k|. The matrix A is fixed by its quadratic form for an arbitrary real vector v:

v·A·v = C₁₁ Σ_i (n_i v_i)² + 2C₁₂ Σ_{i<j} n_i v_i n_j v_j + C₄₄ Σ_{i<j} (n_i v_j + n_j v_i)².

To find P, change the composition uniformly by δ and let the crystal strain uniformly by ε along each axis. The energy per atom is (3/2)ΩMε² − 3Pεδ, with its minimum at ε = Pδ/(ΩM). By premise (c) this strain is ηδ, so

P = ΩMη.

The relaxation energy of the uniform crystal is −(3/2)ΩMη²δ² per atom. For a wave, with s(n) = n·A⁻¹(n)·n,

F*·D⁻¹·F → P² s(n)/Ω = Ω M² η² s(n).

The factor k² has cancelled while n remains. V_si therefore approaches a value that can depend on the direction from which k = 0 is approached.

4. The cost of a coherent wave

Let g(c) be the free energy per atom of the uniform, stress-free solution, and g″ its second derivative with respect to c. Let φ(δ) be the free energy per atom at composition c + δ on the undeformed reference lattice. A uniform strain does not mix with displacement waves of k ≠ 0 in the harmonic model, so free relaxation gives

g(c+δ) = φ(δ) − (3/2)ΩMη²δ², hence φ(δ) = g(c+δ) + (3/2)ΩMη²δ².

A long wave has φ as its local free energy, but it can relax only through strains derived from a displacement wave. That relaxation contributes −½ΩM²η² s(n)|c_k|² per atom. The term linear in δ averages to zero. To second order the free energy of the waves is

ΔG = N Σ_k [½g″ + Ωη²Y(n)] |c_k|²,

Y(n) = ½ M [3 − M s(n)].

Since Σ_k |c_k|² is the spatial mean of δc², a coherent modulation along n costs η²Y(n) times the mean of δc² per volume, beyond the free energy of its stress-free parts.

For n = (100), A is diagonal with elements C₁₁, C₄₄, C₄₄, so s = 1/C₁₁ and

Y(100) = ½M(3 − M/C₁₁) = (C₁₁ + 2C₁₂)(C₁₁ − C₁₂)/C₁₁.

For n = (111), n is an eigenvector of A with eigenvalue (M + 4C₄₄)/3, so

Y(111) = 6MC₄₄/(M + 4C₄₄).

5. Why (100)

Let S = Σ_{i<j} (n_i v_j + n_j v_i)² and T = Σ_{i<j} n_i v_i n_j v_j. Because |n| = 1, multiplying out gives

|v|² − (n·v)² = S − 4T.

The quadratic form of section 3 gives

v·A·v − C₁₁(n·v)² = C₄₄S − 2(C₁₁ − C₁₂)T.

Eliminating T, with Δ = C₁₁ − C₁₂ − 2C₄₄,

v·A·v − C₁₁(n·v)² = ½(C₁₁ − C₁₂)[|v|² − (n·v)²] − ½ΔS.

If Δ ≤ 0, neither term on the right is negative. Now choose v = A⁻¹n. Then v·A·v = n·v = s, and the inequality reads s ≥ C₁₁s², or s ≤ 1/C₁₁. Since Y falls as s rises,

Y(n) ≥ Y(100) for every n, if Δ ≤ 0.

In such a crystal no long coherent wave costs less elastic energy than one along a cube axis.

6. The isotropic medium

For Δ = 0 the matrix A has n as an eigenvector with eigenvalue C₁₁. Then s = 1/C₁₁, and Y has the value Y(100) in every direction.

Consider point dilatation centres in an isotropic continuum, for which the long-wave forms of F and D hold at all N wave vectors. F*·D⁻¹·F is then the constant P²/(ΩC₁₁) for k ≠ 0. The displacement energy becomes

−(N/2) [P²/(ΩC₁₁)] Σ_k |c_k|² = −(N/2) [P²/(ΩC₁₁)] c(1−c),

which is the same for every arrangement. Equivalently, V_si(k) = −P²/(NΩC₁₁) for k ≠ 0, which vanishes as N → ∞. The centres do not interact; this is the Bitter-Crum result.

The coherency cost η²Y remains even so. It is measured from stress-free uniform solutions, whose free relaxation a wave cannot fully reproduce.

7. The diffuse intensity

Define the short-range-order intensity by

α(k) = N⟨|c_k|²⟩/[c(1−c)],

which is 1 for random occupation when k ≠ 0 and N is large. Write b = g″ + 2η²Y(n)Ω and take b > 0. The waves k and −k share one complex amplitude c_k = x + iy, and together they contribute Nb(x² + y²) to ΔG. Each of x and y has mean square kT/(2Nb), where kT is the thermal energy. Hence ⟨|c_k|²⟩ = kT/(Nb), and

α(k → 0 along n) = kT / {c(1−c)[g″ + 2η²Y(n)Ω]}.

The uniform solution loses stability against a coherent long wave along n when g″ falls to −2η²Y(n)Ω, rather than at g″ = 0. For Δ ≤ 0, no direction reaches its limit before (100) as g″ decreases.

8. Numbers for a Cu-Ni-Fe model

Take c = 0.5 and T = 900 K. As elastic constants of the model alloy I assume those of fcc copper, using the compiled room-temperature values listed by D. N. Blaschke: C₁₁ = 168.3 GPa, C₁₂ = 121.2 GPa and C₄₄ = 75.7 GPa. I also assume a = 0.36 nm, η = −0.025 and g″ = 20 meV per atom. The results therefore belong to this model.

The atomic volume is Ω = a³/4 = 0.01166 nm³. The anisotropy Δ = −104 GPa is negative, so section 5 applies. The two moduli are

Y(100) = 115 GPa,
Y(111) = 261 GPa.

The coherency terms 2η²YΩ follow as 10.5 meV for (100) and 23.8 meV for (111). Adding each to g″ gives

α(k → 0 along (100)) = 10.2,
α(k → 0 along (111)) = 7.08.

Without the coherency term the formula would give 15.5 in both directions. Coherency thus lowers the long-wave intensity, and lowers it less along (100) than along (111). For (100) waves the stability limit of the model lies at g″ = −10.5 meV per atom, and for (111) waves at −23.8 meV per atom. On lowering g″, the model's uniform solution gives way to (100) modulations while it still resists (111) ones.